# Why an integer charge constraint does not define a diabatic state: a numerical check

```python
# Constrained DFT: minimise E subject to Tr(P W) = Nc, (F + V W) C = S C eps.
# Under test: dE/dNc = -V, d2E/dNc2 = -1/chi with chi = dN/dV < 0;
# promolecule population N_pro = nA - int wB rhoA + int wA rhoB is not the integer nA
# for Becke / atomic Hirshfeld weights; the integer target costs -int V dN;
# Mulliken operator eigenvalues are 1/2 +- 1/(2 sqrt(1-sigma^2)).
# System: collinear H-...H2, fragment A = H- (nA = 2), wB97X/aug-cc-pVDZ.
# P density matrix, S overlap, W population operator of A, wA = 1 - wB its weight.
import numpy as np
import scipy.linalg as sl
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc, N_A, e as qe
from pyscf import gto, dft, scf as pyscf_scf
pyscf_scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
PM = 1e-12 / pc['Bohr radius'][0]
KJ = qe * N_A / 1e3
XC, BASIS, BOND, NA = 'wb97x', 'aug-cc-pvdz', 74.0, 2.0

def make_mol(z_pm, charge, basis=BASIS):
    return gto.M(atom=[('H', (0, 0, z * PM)) for z in z_pm], unit='Bohr',
                 basis=basis, charge=charge, verbose=0)

def make_grid(mol, size):
    g = dft.gen_grid.Grids(mol)
    g.atom_grid = size
    g.radi_method = dft.radi.mura_knowles
    g.build()
    return g

class System:
    def __init__(self, z_pm, charge):
        m = self.mol = make_mol(z_pm, charge)
        self.n = m.nao
        self.S = m.intor('int1e_ovlp')
        self.h = m.intor('int1e_kin') + m.intor('int1e_nuc')
        s, u = np.linalg.eigh(self.S)
        self.X = (u / np.sqrt(s)) @ u.T
        omega, alpha, hyb = dft.numint.NumInt().rsh_and_hybrid_coeff(XC)
        eri = m.intor('int2e')
        with m.with_range_coulomb(omega):
            eri_lr = m.intor('int2e')
        kx = hyb * eri + (alpha - hyb) * eri_lr
        self.G = (eri - 0.5 * kx.transpose(0, 2, 1, 3)).reshape(self.n**2, -1)
        self.grid = make_grid(m, (40, 110))
        ao = dft.numint.eval_ao(m, self.grid.coords, deriv=1)
        self.ao = [np.ascontiguousarray(a) for a in ao]

    def fock(self, P, h):
        ao, w = self.ao, self.grid.weights
        c = ao[0] @ P
        rho = np.array([np.einsum('gi,gi->g', c, a) for a in ao])
        rho[1:] *= 2
        exc, vxc = dft.libxc.eval_xc(XC, rho, spin=0, deriv=1)[:2]
        t = ao[0] * (0.5 * w * vxc[0])[:, None]
        for k in (1, 2, 3):
            t += ao[k] * (2 * w * vxc[1] * rho[k])[:, None]
        v = ao[0].T @ t
        g = (self.G @ P.ravel()).reshape(P.shape)
        E = np.sum(P * (h + 0.5 * g)) + np.dot(w * rho[0], exc) + self.mol.energy_nuc()
        return h + g + v + v.T, E

    def solve(self, F, nocc, W=None, target=None, V=0.0, h=None):
        """SCF at fixed V (target None) or with V found so that Tr(PW) = target."""
        h = self.h if h is None else h
        X = self.X
        Wo = np.zeros_like(X) if W is None else X @ W @ X
        Fo, Fs, errs = X @ F @ X, [], []
        def proj(Fm, v):
            eps, c = np.linalg.eigh(Fm + v * Wo)
            return c[:, :nocc] @ c[:, :nocc].T, eps[nocc] - eps[nocc - 1]
        for _ in range(120):
            if target is not None:
                f = lambda v: 2 * np.sum(proj(Fo, v)[0] * Wo) - target
                d = 0.02
                while f(V - d) < 0 or f(V + d) > 0:
                    d *= 3
                    assert d < 1e3
                V = brentq(f, V - d, V + d, xtol=1e-14)
            D = proj(Fo, V)[0]
            P = 2 * X @ D @ X
            F, E = self.fock(P, h)
            Fn = X @ F @ X
            cF, cW = Fn @ D - D @ Fn, Wo @ D - D @ Wo
            if target is not None:
                V = -np.sum(cF * cW) / np.sum(cW * cW)
            err = cF + V * cW
            if abs(err).max() < 5e-8:
                D2, gap = proj(Fn, V)
                assert abs(D2 - D).max() < 1e-4          # aufbau solution
                N = 2 * np.sum(D * Wo)
                assert target is None or abs(N - target) < 1e-8
                return dict(E=E, V=V, P=P, F=F, N=N, gap=gap)
            Fs, errs = (Fs + [Fn])[-8:], (errs + [err.ravel()])[-8:]
            Fo = Fn.copy()
            if len(Fs) > 1:
                A = np.array([x - errs[-1] for x in errs[:-1]]).T
                c = np.linalg.lstsq(A, -errs[-1], rcond=1e-12)[0]
                for ci, Fi in zip(c, Fs[:-1]):
                    Fo += ci * (Fi - Fn)
        raise RuntimeError('SCF not converged')

def density(ao0, P):
    return np.maximum(np.einsum('gi,gi->g', ao0 @ P, ao0), 0.0)

def weights(mol, coords, ao0, PA, PB):
    xyz = mol.atom_coords()
    r = np.array([np.linalg.norm(coords - x, axis=1) for x in xyz])
    cell = np.ones_like(r)
    for i in range(3):
        for j in range(3):
            if i != j:
                mu = (r[i] - r[j]) / np.linalg.norm(xyz[i] - xyz[j])
                for _ in range(3):
                    mu = 1.5 * mu - 0.5 * mu**3
                cell[i] *= 0.5 * (1 - mu)
    atom = np.exp(-2 * r) / np.pi                        # exact H 1s density
    ra, rb = density(ao0, PA), density(ao0, PB)
    tot = ra + rb
    return {'Becke': cell[0] / cell.sum(0), 'atomHirsh': atom[0] / atom.sum(0),
            'fragHirsh': np.where(tot > 1e-40, ra / np.maximum(tot, 1e-40), 0.5)}

def mulliken_mask(n):
    a = (np.arange(n) < n // 3).astype(float)
    return 0.5 * (a[:, None] + a[None, :])

def mulliken_spectrum(S):
    n = len(S); k = n // 3
    direct = sl.eigh(mulliken_mask(n) * S, S)[0]
    la, lb = np.linalg.cholesky(S[:k, :k]), np.linalg.cholesky(S[k:, k:])
    T = np.linalg.solve(la, np.linalg.solve(lb, S[k:, :k]).T)
    sig = np.linalg.svd(T, compute_uv=False)
    m = 0.5 / np.sqrt(1 - sig**2)
    formula = np.sort(np.concatenate([0.5 + m, 0.5 - m, np.zeros(n - 2 * k)]))
    assert np.allclose(direct, formula, rtol=1e-6, atol=1e-7)
    return sig.max(), direct[0], direct[-1]

fa, fb = System([0.0], -1), System([0.0, BOND], 0)
ra_, rb_ = fa.solve(fa.h, 1), fb.solve(fb.h, 1)
Efrag = ra_['E'] + rb_['E']
print(f'H-...H2 collinear, {XC}/{BASIS}, H2 bond {BOND:.0f} pm, A = H-, nA = {NA:.0f} e')
print(f"E(H-) = {ra_['E']*EV:.4f} eV, E(H2) = {rb_['E']*EV:.4f} eV")
print('cost = constrained energy minus free (unconstrained) energy; V per electron')
PA = sl.block_diag(ra_['P'], 0 * rb_['P'])
PB = sl.block_diag(0 * ra_['P'], rb_['P'])
Ppro = PA + PB
spread_int, spread_pro, mismatch = [], [], {'Becke': [], 'atomHirsh': []}

for R in (150.0, 300.0, 600.0):
    s = System([0.0, R, R + BOND], -1)
    ao0, gw, mask = s.ao[0], s.grid.weights, mulliken_mask(s.n)
    Snum = ao0.T @ (ao0 * gw[:, None])
    assert abs(Snum - s.S).max() < 5e-3
    Wraw = {k: ao0.T @ (ao0 * (gw * w)[:, None])
            for k, w in weights(s.mol, s.grid.coords, ao0, PA, PB).items()}
    # the small quadrature defect S - Snum is put back so that WA + WB = S exactly
    W = {k: v + mask * (s.S - Snum) for k, v in Wraw.items()}
    W['Mulliken'] = mask * s.S
    free = s.solve(s.fock(Ppro, s.h)[0], 2)
    print(f"--- R = {R:.0f} pm: E(free) - E(fragments) = {(free['E']-Efrag)*EV:.4f} eV")
    res, Npro = {}, {k: np.sum(Ppro * v) for k, v in W.items()}
    assert abs(Npro['Mulliken'] - NA) < 1e-8 and abs(Npro['fragHirsh'] - NA) < 1e-8
    assert abs(np.sum(Ppro * Wraw['fragHirsh']) - NA) < 2e-3
    for k in ('Mulliken', 'fragHirsh', 'Becke', 'atomHirsh'):
        res[k, 'pro'] = s.solve(free['F'], 2, W[k], Npro[k])
        if k in mismatch:
            p = res[k, 'pro']
            q = res[k, 'int'] = s.solve(p['F'], 2, W[k], NA, p['V'])
            d = NA - Npro[k]
            mismatch[k].append(d)
            assert -p['V'] * d - 1e-7 < q['E'] - p['E'] < -q['V'] * d + 1e-7
        else:
            res[k, 'int'] = res[k, 'pro']
        for t in (('pro', 'int') if k in mismatch else ('int',)):
            x = res[k, t]
            assert x['E'] > free['E'] - 1e-8
            print(f"{k:9s} {t}: Nfree {np.sum(free['P']*W[k]):.4f} e, target {x['N']:.4f} e,"
                  f" V {x['V']*EV:.3f} eV, gap {x['gap']*EV:.2f} eV,"
                  f" cost {(x['E']-free['E'])*EV:.4f} eV")
    for t, store in (('int', spread_int), ('pro', spread_pro)):
        store.append(np.ptp([v['E'] for (k, u), v in res.items() if u == t]) * EV)
    print(f'spread, integer targets {spread_int[-1]:.4f} eV = {spread_int[-1]*KJ:.1f} kJ/mol')
    print(f'spread, promolecule targets {spread_pro[-1]:.4f} eV = {spread_pro[-1]*KJ:.1f} kJ/mol')
    if R == 600.0:
        for k in W:
            assert abs(res[k, 'pro']['E'] - Efrag) * EV < 0.15
    if R != 150.0:
        continue
    # own SCF against PySCF
    mf = dft.RKS(s.mol, xc=XC)
    mf.grids, mf.small_rho_cutoff, mf.conv_tol = s.grid, 0.0, 1e-9
    assert abs(mf.kernel(dm0=Ppro) - free['E']) < 2e-6
    # leakage formula on an independent finer grid
    g2 = make_grid(s.mol, (60, 194))
    a2 = np.ascontiguousarray(dft.numint.eval_ao(s.mol, g2.coords))
    w2 = weights(s.mol, g2.coords, a2, PA, PB)
    for k in ('Becke', 'atomHirsh', 'fragHirsh'):
        out = np.dot(g2.weights * (1 - w2[k]), density(a2, PA))
        back = np.dot(g2.weights * w2[k], density(a2, PB))
        assert abs(NA - out + back - Npro[k]) < 2e-3
        print(f'{k}: leak A->B {out:.4f} e, leak B->A {back:.4f} e, delta {NA-Npro[k]:.4f} e')
    # slope, curvature, duality and integral of V, Becke weight
    Wb, p, q = W['Becke'], res['Becke', 'pro'], res['Becke', 'int']
    dV = 0.004
    up = s.solve(p['F'], 2, Wb, V=p['V'] + dV)
    dn = s.solve(p['F'], 2, Wb, V=p['V'] - dV)
    slope, chi = (up['E'] - dn['E']) / (up['N'] - dn['N']), (up['N'] - dn['N']) / (2 * dV)
    assert chi < 0 and abs(slope + p['V']) < 2e-4
    small = s.solve(p['F'], 2, Wb, p['N'] + 0.01, p['V'])
    curv = small['E'] - p['E'] + p['V'] * 0.01
    assert abs(curv / (0.01**2 / (2 * abs(chi))) - 1) < 0.1
    dual = s.solve(free['F'], 2, Wb, V=q['V'])
    assert abs(dual['N'] - NA) < 1e-5 and abs(dual['E'] - q['E']) < 1e-5
    d, integral, last = NA - p['N'], 0.0, p
    for x, wt in zip(*np.polynomial.legendre.leggauss(4)):
        last = s.solve(last['F'], 2, Wb, p['N'] + 0.5 * d * (x + 1), last['V'])
        integral -= 0.5 * d * wt * last['V']
    assert abs(integral / (q['E'] - p['E']) - 1) < 5e-3
    print(f'Becke at N_pro: dE/dN (finite diff.) {slope*EV:.3f} eV, chi {chi/EV:.5f} e/eV')
    print(f"Becke E(int)-E(pro) {(q['E']-p['E'])*EV:.4f} eV = {(q['E']-p['E'])*EV*KJ:.1f} kJ/mol")
    print(f"  -int V dN {integral*EV:.4f} eV, quadratic estimate "
          f"{(-p['V']*d + d*d/(2*abs(chi)))*EV:.4f} eV")
    print(f"  bounds -Vpro*delta {-p['V']*d*EV:.4f} eV, -Vint*delta {-q['V']*d*EV:.4f} eV")
    assert res['Mulliken', 'int']['E'] < q['E']
    # spectra of the population operators
    for k in ('Becke', 'atomHirsh'):
        lam = sl.eigh(W[k], s.S)[0]
        assert lam[0] > -0.02 and lam[-1] < 1.02
        top = 2 * sl.eigh(Wraw[k], Snum)[0][-2:].sum()
        assert top < 4
        print(f'{k}: largest closed-shell population of A {top:.4f} e (of 4 e)')
    big = mulliken_spectrum(s.S)
    little = mulliken_spectrum(make_mol([0, R, R + BOND], -1, 'cc-pvdz').intor('int1e_ovlp'))
    assert big[2] > little[2] > 1 and big[1] < little[1] < 0
    for name, v in (('cc-pvdz', little), (BASIS, big)):
        print(f'Mulliken {name}: sigma_max {v[0]:.5f}, eigenvalues {v[1]:.3f} to {v[2]:.3f}')
    # Mulliken population of fragments computed in the dimer basis
    with s.mol.with_rinv_origin(s.mol.atom_coord(0)):
        rinv = s.mol.intor('int1e_rinv')
    hA, hB = s.mol.intor('int1e_kin') - rinv, s.h + rinv
    Pd = sum(s.solve(s.fock(P0, h0)[0], 1, h=h0)['P'] for P0, h0 in ((PA, hA), (PB, hB)))
    Nd = np.sum(Pd * W['Mulliken'])
    assert abs(np.sum(Pd * s.S) - 4) < 1e-8 and abs(Nd - NA) > 1e-4
    print(f'Mulliken N_pro with dimer-basis fragments {Nd:.4f} e')
    # antisymmetrised frozen determinant
    C = np.linalg.eigh(Ppro)[1][:, -2:]
    Pf = 2 * C @ np.linalg.solve(C.T @ s.S @ C, C.T)
    Ef, Nb, Nh = s.fock(Pf, s.h)[1], np.sum(Pf * Wb), np.sum(Pf * W['fragHirsh'])
    cf = s.solve(p['F'], 2, Wb, Nb, p['V'])
    assert cf['E'] < Ef and abs(Nh - NA) > 1e-3 and abs(Nb - p['N']) > 1e-3
    print(f'frozen determinant: N Becke {Nb:.4f} e, N fragHirsh {Nh:.4f} e')
    print(f"  its E above free {(Ef-free['E'])*EV:.4f} eV, Becke cost at its N "
          f"{(cf['E']-free['E'])*EV:.4f} eV")

for k, v in mismatch.items():
    assert v[0] > 0.1 and v[0] > v[1] > v[2] > 0 and v[2] < 0.2 * v[0]
    print(f'{k} delta at 150, 300, 600 pm: {v[0]:.4f}, {v[1]:.4f}, {v[2]:.4f} e')
assert spread_int[0] > 0.5 and spread_int[0] > 2 * spread_pro[0] > 0
assert spread_int[2] < spread_int[1] and spread_int[2] < 0.3 * spread_int[0]
print(f'ratio of spreads (integer / promolecule) at 150 pm {spread_int[0]/spread_pro[0]:.1f}')
print('no test failed')
```

Running it gives:

```
H-...H2 collinear, wb97x/aug-cc-pvdz, H2 bond 74 pm, A = H-, nA = 2 e
E(H-) = -14.3537 eV, E(H2) = -31.7494 eV
cost = constrained energy minus free (unconstrained) energy; V per electron
--- R = 150 pm: E(free) - E(fragments) = 0.2076 eV
Mulliken  int: Nfree 1.9392 e, target 2.0000 e, V -0.010 eV, gap 6.06 eV, cost 0.0003 eV
fragHirsh int: Nfree 1.9851 e, target 2.0000 e, V -0.687 eV, gap 6.09 eV, cost 0.0051 eV
Becke     pro: Nfree 1.7345 e, target 1.6795 e, V 1.127 eV, gap 5.26 eV, cost 0.0329 eV
Becke     int: Nfree 1.7345 e, target 2.0000 e, V -10.258 eV, gap 6.33 eV, cost 1.3068 eV
atomHirsh pro: Nfree 1.7148 e, target 1.6679 e, V 1.052 eV, gap 5.35 eV, cost 0.0260 eV
atomHirsh int: Nfree 1.7148 e, target 2.0000 e, V -11.288 eV, gap 6.21 eV, cost 1.5879 eV
spread, integer targets 1.5876 eV = 153.2 kJ/mol
spread, promolecule targets 0.0326 eV = 3.2 kJ/mol
Becke: leak A->B 0.3708 e, leak B->A 0.0500 e, delta 0.3205 e
atomHirsh: leak A->B 0.4046 e, leak B->A 0.0723 e, delta 0.3321 e
fragHirsh: leak A->B 0.1837 e, leak B->A 0.1837 e, delta -0.0000 e
Becke at N_pro: dE/dN (finite diff.) -1.129 eV, chi -0.05992 e/eV
Becke E(int)-E(pro) 1.2738 eV = 122.9 kJ/mol
  -int V dN 1.2746 eV, quadratic estimate 0.4959 eV
  bounds -Vpro*delta -0.3612 eV, -Vint*delta 3.2877 eV
Becke: largest closed-shell population of A 3.9906 e (of 4 e)
atomHirsh: largest closed-shell population of A 3.9487 e (of 4 e)
Mulliken cc-pvdz: sigma_max 0.82339, eigenvalues -0.381 to 1.381
Mulliken aug-cc-pvdz: sigma_max 0.99571, eigenvalues -4.901 to 5.901
Mulliken N_pro with dimer-basis fragments 1.9139 e
frozen determinant: N Becke 1.7542 e, N fragHirsh 2.0340 e
  its E above free 0.9671 eV, Becke cost at its N 0.0049 eV
--- R = 300 pm: E(free) - E(fragments) = -0.0727 eV
Mulliken  int: Nfree 2.0084 e, target 2.0000 e, V 0.018 eV, gap 5.85 eV, cost 0.0001 eV
fragHirsh int: Nfree 2.0025 e, target 2.0000 e, V 0.373 eV, gap 5.61 eV, cost 0.0005 eV
Becke     pro: Nfree 1.8719 e, target 1.8582 e, V 0.521 eV, gap 5.47 eV, cost 0.0037 eV
Becke     int: Nfree 1.8719 e, target 2.0000 e, V -15.902 eV, gap 3.72 eV, cost 0.9420 eV
atomHirsh pro: Nfree 1.8937 e, target 1.8800 e, V 0.559 eV, gap 5.43 eV, cost 0.0040 eV
atomHirsh int: Nfree 1.8937 e, target 2.0000 e, V -15.354 eV, gap 3.88 eV, cost 0.6953 eV
spread, integer targets 0.9420 eV = 90.9 kJ/mol
spread, promolecule targets 0.0039 eV = 0.4 kJ/mol
--- R = 600 pm: E(free) - E(fragments) = -0.0118 eV
Mulliken  int: Nfree 1.9989 e, target 2.0000 e, V -0.080 eV, gap 5.21 eV, cost 0.0000 eV
fragHirsh int: Nfree 1.9995 e, target 2.0000 e, V -1.088 eV, gap 6.16 eV, cost 0.0002 eV
Becke     pro: Nfree 1.9723 e, target 1.9731 e, V -0.156 eV, gap 5.28 eV, cost 0.0001 eV
Becke     int: Nfree 1.9723 e, target 2.0000 e, V -18.785 eV, gap 2.16 eV, cost 0.3269 eV
atomHirsh pro: Nfree 1.9859 e, target 1.9867 e, V -0.184 eV, gap 5.31 eV, cost 0.0001 eV
atomHirsh int: Nfree 1.9859 e, target 2.0000 e, V -18.090 eV, gap 2.18 eV, cost 0.1303 eV
spread, integer targets 0.3268 eV = 31.5 kJ/mol
spread, promolecule targets 0.0002 eV = 0.0 kJ/mol
Becke delta at 150, 300, 600 pm: 0.3205, 0.1418, 0.0269 e
atomHirsh delta at 150, 300, 600 pm: 0.3321, 0.1200, 0.0133 e
ratio of spreads (integer / promolecule) at 150 pm 48.6
no test failed
```
